# Conduction-band nonparabolicity from the two-band k.p model: a program that tests the result

```python
"""Nonparabolicity of a conduction band in the two-band k.p model.
Result under test: E = gamma - alpha*gamma**2 + O(gamma**3), with
alpha = (1 - m/m0)**2 / Eg and gamma = hbar^2 k^2/(2m).
E: energy above the conduction edge; m: edge mass; m0: free-electron mass;
Eg: gap; p: interband momentum element; k: wavevector from the band edge.
The formula is compared with diagonalized two-band matrices and with
a many-plane-wave solution of a one-dimensional cosine lattice.
"""
import numpy as np
from scipy.constants import hbar, m_e, e


def edge_series(energy, step):
    """Coefficients of k^2 and k^4 from an even polynomial through 5 points."""
    j = np.arange(1, 6, dtype=float)
    matrix = np.array([[x ** (2 * n) for n in range(1, 6)] for x in j])
    values = np.array([energy(x * step) - energy(0.0) for x in j])
    coeff = np.linalg.solve(matrix, values)
    return coeff[0] / step**2, coeff[1] / step**4


def two_band_energy(k, gap, p, keep_free_term=True):
    """Upper eigenvalue in joule, zero at the conduction edge."""
    free = hbar**2 * k**2 / (2 * m_e) if keep_free_term else 0.0
    coupling = hbar * k * p / m_e
    h = np.array([[free, coupling], [coupling, -gap + free]])
    return np.linalg.eigvalsh(h)[1]


def alpha_formula(mass_ratio, gap):
    return (1 - mass_ratio) ** 2 / gap


def usual_relation(gamma, alpha):
    """Positive root E of E(1 + alpha E) = gamma."""
    return (np.sqrt(1 + 4 * alpha * gamma) - 1) / (2 * alpha)


# Rounded empirical inputs for GaAs at room temperature
mu = 0.067
gap_eV = 1.42
gap = gap_eV * e
mass = mu * m_e
p = np.sqrt(m_e * gap / 2 * (1 / mu - 1))
alpha = alpha_formula(mu, gap_eV)

# Mass and alpha from the diagonalized matrix
step = 0.05 * gap * m_e / (hbar * p)
c2, c4 = edge_series(lambda k: two_band_energy(k, gap, p), step)
mu_numeric = hbar**2 / (2 * c2) / m_e
alpha_numeric = -c4 / c2**2 * e
assert abs(mu_numeric / mu - 1) < 1e-4
assert abs(alpha_numeric / alpha - 1) < 1e-3


def wavevector(gamma_eV):
    return np.sqrt(2 * mass * gamma_eV * e) / hbar


# Leading difference between the full model and the usual relation
g_small = 0.002
difference = (two_band_energy(wavevector(g_small), gap, p) / e
              - usual_relation(g_small, alpha))
predicted = 2 * mu * (1 - mu) ** 3 * g_small**3 / gap_eV**2
# the next order in gamma changes the ratio by somewhat under one percent
assert abs(difference / predicted - 1) < 0.02

# Without the free-electron term the relation with alpha = 1/Eg is exact
p_no_free = m_e * np.sqrt(gap / (2 * mass))
for g in (0.1, 0.3, 1.0):
    energy = two_band_energy(wavevector(g), gap, p_no_free, False) / e
    assert abs(energy * (1 + energy / gap_eV) - g) < 1e-10

# Closed square-root form against diagonalization
for g in (0.1, 0.3, 1.0):
    root = np.sqrt(1 + 4 * (1 - mu) * g / gap_eV)
    closed = mu * g + gap_eV / 2 * (root - 1)
    assert abs(closed - two_band_energy(wavevector(g), gap, p) / e) < 1e-10


def lattice_test(fourier_potential):
    """Cosine lattice, zone edge at k = 0; units hbar = m0 = G/2 = 1."""
    n = np.arange(-15, 16, 2)
    off = fourier_potential * np.ones(len(n) - 1)

    def hamiltonian(k):
        return np.diag((k + n) ** 2 / 2) + np.diag(off, 1) + np.diag(off, -1)

    levels, states = np.linalg.eigh(hamiltonian(0.0))
    lattice_gap = levels[1] - levels[0]
    momentum = abs(np.sum(states[:, 1] * n * states[:, 0]))
    a2, a4 = edge_series(lambda k: np.linalg.eigvalsh(hamiltonian(k))[1],
                         0.05 * lattice_gap)
    ratio = 1 / (2 * a2)
    ratio_two_band = 1 / (1 + 2 * momentum**2 / lattice_gap)
    full_alpha = -a4 / a2**2
    return (lattice_gap, ratio, ratio_two_band, full_alpha,
            alpha_formula(ratio, lattice_gap))


small = lattice_test(0.1)
large = lattice_test(1.0)
error_small = abs(small[4] / small[3] - 1)
error_large = abs(large[4] / large[3] - 1)
assert abs(small[2] / small[1] - 1) < 0.01
assert error_small < 0.01
assert error_large > 0.05

print("GaAs, rounded room-temperature inputs")
print(f"mass ratio m/m0 (input) = {mu:.3f}")
print(f"gap Eg (input) = {gap_eV:.2f} eV")
print(f"1 - m/m0 = {1 - mu:.3f}")
print(f"(1 - m/m0)^2 = {(1 - mu)**2:.4f}")
print(f"momentum element p = {p:.4e} kg m/s")
print(f"2p^2/m0 = {2 * p**2 / m_e / e:.2f} eV")
print(f"alpha from formula = {alpha:.4f} 1/eV")
print(f"alpha from formula = {alpha / e:.3e} 1/J")
print(f"alpha from diagonalization = {alpha_numeric:.4f} 1/eV")
print(f"m/m0 from diagonalization = {mu_numeric:.5f}")
print(f"1/Eg, free term dropped = {1 / gap_eV:.4f} 1/eV")
print(f"alpha if Eg = 1.40 eV = {alpha_formula(mu, 1.40):.4f} 1/eV")
print(f"alpha if m/m0 = 0.063 = {alpha_formula(0.063, gap_eV):.4f} 1/eV")
for g in (0.1, 0.3):
    k = wavevector(g)
    full = two_band_energy(k, gap, p) / e
    usual = usual_relation(g, alpha)
    print(f"parabolic energy gamma = {g:.1f} eV")
    print(f"  wavevector k = {k:.4e} 1/m")
    print(f"  E, full two-band model = {full:.5f} eV")
    print(f"  E, usual relation = {usual:.5f} eV")
    print(f"  E, second-order series = {g - alpha * g**2:.5f} eV")
    print(f"  full minus usual = {1000 * (full - usual):.3f} meV")
print(f"third-order check at gamma = {g_small:.3f} eV:")
print(f"  difference/predicted = {difference / predicted:.4f}")
print("Cosine lattice, energy unit hbar^2 (G/2)^2/m0")
for name, data, error in (("small gap", small, error_small),
                          ("large gap", large, error_large)):
    print(f"{name}: Eg = {data[0]:.4f} energy units")
    print(f"  m/m0, full solution = {data[1]:.5f}")
    print(f"  m/m0, two-band from p and Eg = {data[2]:.5f}")
    print(f"  alpha, full solution = {data[3]:.5f} per energy unit")
    print(f"  alpha, formula = {data[4]:.5f} per energy unit")
    print(f"  relative error of formula = {100 * error:.3f} percent")
print("all assertions hold")
```

Output:

```
GaAs, rounded room-temperature inputs
mass ratio m/m0 (input) = 0.067
gap Eg (input) = 1.42 eV
1 - m/m0 = 0.933
(1 - m/m0)^2 = 0.8705
momentum element p = 1.2012e-24 kg m/s
2p^2/m0 = 19.77 eV
alpha from formula = 0.6130 1/eV
alpha from formula = 3.826e+18 1/J
alpha from diagonalization = 0.6130 1/eV
m/m0 from diagonalization = 0.06700
1/Eg, free term dropped = 0.7042 1/eV
alpha if Eg = 1.40 eV = 0.6218 1/eV
alpha if m/m0 = 0.063 = 0.6183 1/eV
parabolic energy gamma = 0.1 eV
  wavevector k = 4.1935e+08 1/m
  E, full two-band model = 0.09456 eV
  E, usual relation = 0.09452 eV
  E, second-order series = 0.09387 eV
  full minus usual = 0.040 meV
parabolic energy gamma = 0.3 eV
  wavevector k = 7.2633e+08 1/m
  E, full two-band model = 0.25960 eV
  E, usual relation = 0.25891 eV
  E, second-order series = 0.24483 eV
  full minus usual = 0.697 meV
third-order check at gamma = 0.002 eV:
  difference/predicted = 0.9937
Cosine lattice, energy unit hbar^2 (G/2)^2/m0
small gap: Eg = 0.1999 energy units
  m/m0, full solution = 0.09066
  m/m0, two-band from p and Eg = 0.09065
  alpha, full solution = 4.13789 per energy unit
  alpha, formula = 4.13705 per energy unit
  relative error of formula = 0.020 percent
large gap: Eg = 1.8849 energy units
  m/m0, full solution = 0.49585
  m/m0, two-band from p and Eg = 0.43374
  alpha, full solution = 0.25060 per energy unit
  alpha, formula = 0.13484 per energy unit
  relative error of formula = 46.192 percent
all assertions hold
```
